**Numerical test of the spin-torque critical current**

The program tests $I_c=(4e/\hbar)(\alpha/\eta)E_b$, where $\alpha$ is the Gilbert damping, $\eta$ the spin-torque efficiency and $E_b$ the barrier of a uniaxial perpendicular macrospin. It finds the threshold from the eigenvalues of a finite-difference Jacobian of the full equation of motion and asserts agreement with the formula; both give 24.360 µA for the example cell. Further assertions cover unequal curvatures, fourth-order anisotropy, an axial field, field-like torque and angle-dependent efficiency. Direct integration tests the unstable cone and the time to the equator, which is 3.024 ns at twice the threshold. A stochastic simulation of 4000 moments below threshold gives a mean passage time 4.0% longer than the first-passage integral, within the asserted 7%; the statistical error is below 1.6%. The demagnetizing factor, the first nonuniform disk mode and the domain-wall energy are each compared with a separate calculation. The electrical and heating figures are estimates from the stated inputs and are not tested.

## Numerical verification

```python
"""
Result under test: a perpendicular macrospin with energy E = E_b (1 - m_z^2)
becomes unstable under damping-like spin torque at the zero-temperature current
    I_c = (4 e / hbar) (alpha / eta) E_b.
alpha: Gilbert damping; eta: spin-torque efficiency (angular momentum available
for transfer per unit time is eta*hbar*I/(2e)); E_b: energy barrier; m: unit moment vector.
The incoming spins carry moment along -z and the layer starts along +z.
Thresholds are found from a numerical Jacobian of the full equation of motion.
SI units are used inside; printed values carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ellipe, ellipk, j1, jnp_zeros

QE, HBAR, KB, MU0 = const.e, const.hbar, const.k, const.mu_0
GAMMA = const.physical_constants["electron gyromag. ratio"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
CURRENT_AU = const.physical_constants["atomic unit of current"][0]
INCOMING = np.array([0.0, 0.0, -1.0])


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def llg_rate(m, field, current, alpha, eta, moment, field_like=0.0):
    """dm/dt from angular-momentum balance, solved for the Gilbert term."""
    a = GAMMA * eta * HBAR * current / (2 * QE * moment)
    torque = (-GAMMA * cross(m, field)
              + a * cross(m, cross(INCOMING, m))
              + field_like * a * cross(m, INCOMING))
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


def threshold_current(energy, alpha, efficiency, moment, field_like=0.0):
    """Current at which the largest growth rate about +z crosses zero."""
    step = 1e-3

    def field_of(m):
        field = np.zeros(3)
        for k in range(3):
            shift = np.zeros(3)
            shift[k] = step
            field[k] = -(energy(m + shift) - energy(m - shift)) / (2 * step * moment)
        return field

    def growth(current):
        jacobian = np.zeros((2, 2))
        for k in range(2):
            for sign in (1, -1):
                m = np.array([0.0, 0.0, np.sqrt(1 - step**2)])
                m[k] = sign * step
                rate = llg_rate(m, field_of(m), current, alpha,
                                efficiency(m), moment, field_like)
                jacobian[:, k] += sign * rate[:2] / (2 * step)
        return np.linalg.eigvals(jacobian).real.max()

    return brentq(growth, 0.0, 1e-2, xtol=1e-13)


def close(value, expected, tolerance):
    return abs(value / expected - 1) < tolerance


# Rough typical inputs for a CoFeB/MgO perpendicular memory cell
diameter, thickness = 30e-9, 1.6e-9
magnetization, interface_anisotropy = 1.0e6, 1.15e-3
alpha, eta, temperature = 0.01, 0.6, 300.0
exchange = 15e-12
resistance_area = 5e-12
oxide_thickness, breakdown_field = 1.0e-9, 1.0e9
voltage_anisotropy = 50e-15
stray_field, field_like_ratio, fourth_order_share = 0.010, 0.3, 0.10
lead_length, lead_conductivity = 50e-9, 20.0

radius = diameter / 2
area = np.pi * radius**2
volume = area * thickness
moment = magnetization * volume

# Demagnetizing factor: charged disks by quadrature, current sheet by ellipticals
x = np.linspace(1e-9, 400.0, 80001)
n_axial = 2 * radius / thickness * simpson(
    (j1(x) / x)**2 * (1 - np.exp(-x * thickness / radius)), x=x)
k2 = diameter**2 / (diameter**2 + thickness**2)
kp = np.sqrt(1 - k2)
sheet = 4 / (3 * np.pi * kp) * ((1 - k2) / k2 * (ellipk(k2) - ellipe(k2))
                                + ellipe(k2) - np.sqrt(k2))
assert abs(n_axial - (1 - sheet)) < 1e-4
n_plane = (1 - n_axial) / 2
k_shape = 0.5 * MU0 * magnetization**2 * (n_axial - n_plane)
k_eff = interface_anisotropy / thickness - k_shape
barrier = k_eff * volume
stability = barrier / (KB * temperature)
b_k = 2 * barrier / moment
omega = GAMMA * b_k
critical = 4 * QE / HBAR * alpha / eta * barrier


def uniaxial(m):
    return barrier * (1 - m[2]**2)


def constant_eta(m):
    return eta


# Main result, with large damping and with a different moment as well
numeric = threshold_current(uniaxial, alpha, constant_eta, moment)
assert close(numeric, critical, 1e-4)
assert close(threshold_current(uniaxial, 0.2, constant_eta, moment),
             critical * 0.2 / alpha, 1e-4)
assert close(threshold_current(uniaxial, alpha, constant_eta, 2 * moment), critical, 1e-4)
critical_au = 4 * alpha / eta * barrier / HARTREE
assert close(critical_au * CURRENT_AU, numeric, 1e-4)

# Unequal curvatures: the sum of curvatures decides, not the lowest barrier
biaxial = threshold_current(lambda m: barrier * (m[0]**2 + 3 * m[1]**2),
                            alpha, constant_eta, moment)
curvature_sum = 2 * barrier + 6 * barrier
assert close(biaxial, QE * alpha * curvature_sum / (HBAR * eta), 1e-4)


# Fourth-order anisotropy at the same barrier height
def quartic(m):
    s2 = 1 - m[2]**2
    return barrier * ((1 - fourth_order_share) * s2 + fourth_order_share * s2**2)


polar = np.linspace(0, np.pi, 2001)
quartic_top = max(quartic((np.sin(t), 0.0, np.cos(t))) for t in polar)
assert close(quartic_top, barrier, 1e-6)
quartic_ratio = threshold_current(quartic, alpha, constant_eta, moment) / critical
assert close(quartic_ratio, 1 - fourth_order_share, 1e-4)

# Axial field, field-like torque, and angle-dependent tunnel-junction efficiency
field_ratio = threshold_current(lambda m: uniaxial(m) - moment * stray_field * m[2],
                                alpha, constant_eta, moment) / critical
assert close(field_ratio, 1 + stray_field / b_k, 1e-4)
field_like_change = threshold_current(uniaxial, alpha, constant_eta, moment,
                                      field_like_ratio) / critical
assert close(field_like_change, 1 / (1 - alpha * field_like_ratio), 1e-4)
from_parallel = threshold_current(uniaxial, alpha,
                                  lambda m: eta / (1 + eta**2 * m[2]), moment)
from_antiparallel = threshold_current(uniaxial, alpha,
                                      lambda m: eta / (1 - eta**2 * m[2]), moment)
assert close(from_parallel, critical * (1 + eta**2), 1e-4)
assert close(from_antiparallel, critical * (1 - eta**2), 1e-4)


# Nonlinear motion
def trajectory(angle, ratio, damping, phase_limit, stop_at_equator=False):
    current = ratio * critical * damping / alpha

    def rate(t, m):
        return llg_rate(m, np.array([0.0, 0.0, b_k * m[2]]), current,
                        damping, eta, moment) / omega

    def equator(t, m):
        return m[2]
    equator.terminal = stop_at_equator
    return solve_ivp(rate, (0, phase_limit), [np.sin(angle), 0.0, np.cos(angle)],
                     method="DOP853", rtol=1e-8, atol=1e-10, events=equator)


cone_ratio = 0.8
cone = np.arccos(cone_ratio)
assert trajectory(cone - 0.02, cone_ratio, 0.2, 300).y[2, -1] > 0.99
assert trajectory(cone + 0.02, cone_ratio, 0.2, 300).y[2, -1] < -0.99
assert trajectory(0.02, 1.2, 0.2, 300).y[2, -1] < -0.99

start_angle = 1 / np.sqrt(stability)
c = np.linspace(0, 1, 20001)
weight = np.exp(-stability * (1 - c**2))
mean_square = trapezoid(np.arccos(c)**2 * weight, c) / trapezoid(weight, c)
assert close(np.sqrt(mean_square), start_angle, 0.03)  # small-angle estimate
drive = 2.0
c0 = np.cos(start_angle)
switch_time = (1 + alpha**2) / (alpha * omega) * (
    -np.log(1 - c0) / (2 * (drive - 1)) + np.log(1 + c0) / (2 * (drive + 1))
    + np.log((drive - c0) / drive) / (drive**2 - 1))
run = trajectory(start_angle, drive, alpha, 2000, True)
assert len(run.t_events[0]) == 1
assert close(run.t_events[0][0] / omega, switch_time, 1e-4)


# Thermal switching: mean first passage from the pole to m_z = -0.5
def mean_passage(ratio, delta, damping):
    s = np.linspace(0, 1.5, 60001)
    z = 1 - s
    u = delta * (1 - z**2 + 2 * ratio * z)
    inner = cumulative_trapezoid(np.exp(-u), s, initial=0)
    integrand = np.full_like(s, 0.5)
    integrand[1:] = np.exp(u[1:]) * inner[1:] / (1 - z[1:]**2)
    diffusion = damping * omega / (2 * delta * (1 + damping**2))
    return trapezoid(integrand, s) / diffusion


def simulated_passage(ratio, delta, damping, count):
    rng = np.random.default_rng(7)
    dt = 0.05 / omega
    thermal = np.sqrt(2 * damping * (barrier / delta) / (GAMMA * moment * dt))
    current = ratio * critical * damping / alpha
    m = np.zeros((3, count))
    m[2] = 1.0
    total, steps = 0.0, 0
    while m.shape[1] > 0:
        steps += 1
        assert steps < 40000
        noise = thermal * rng.standard_normal(m.shape)
        field = noise.copy()
        field[2] += b_k * m[2]
        first = llg_rate(m, field, current, damping, eta, moment)
        trial = m + dt * first
        field = noise
        field[2] += b_k * trial[2]
        second = llg_rate(trial, field, current, damping, eta, moment)
        m = m + 0.5 * dt * (first + second)
        m /= np.sqrt((m**2).sum(axis=0))
        active = m[2] > -0.5
        total += steps * dt * np.count_nonzero(~active)
        m = m[:, active]
    return total / count


# 4000 samples, spread narrower than exponential: statistical error below 1.6 percent
simulated = simulated_passage(0.8, 30.0, 0.5, 4000)
predicted = mean_passage(0.8, 30.0, 0.5)
assert close(simulated, predicted, 0.07)
i_test = 0.3
escape_rate = (alpha * omega / (1 + alpha**2) * np.sqrt(stability / np.pi)
               * (1 - i_test**2) * (1 - i_test)
               * np.exp(-stability * (1 - i_test)**2))
escape_check = mean_passage(i_test, stability, alpha) * escape_rate
assert close(escape_check, 1, 0.06)  # leading order in 1/stability


def ratio_for_time(target):
    return brentq(lambda i: np.log(mean_passage(i, stability, alpha) / target), 0, 3)


ratio_second, ratio_micro, ratio_ten_ns = [ratio_for_time(t) for t in (1.0, 1e-6, 1e-8)]
retention = mean_passage(0.0, stability, alpha)

# First nonuniform disk mode with free edge, unit radius
cells = 600
h = 1 / cells
r = (np.arange(cells) + 0.5) * h
outer = np.arange(1, cells + 1) * h
outer[-1] = 0.0
inner_edge = np.arange(cells) * h
diagonal = (outer + inner_edge) / (r * h**2) + 1 / r**2
off = -outer[:-1] / (h**2 * np.sqrt(r[:-1] * r[1:]))
mode_square = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                               select="i", select_range=(0, 0))[0]
mode_root = jnp_zeros(1, 1)[0]
assert close(mode_square, mode_root**2, 2e-3)
mode_ratio = 1 + exchange * (mode_root / radius)**2 / k_eff

# Domain-wall energy from a relaxed chain with unit exchange and anisotropy
dx, points = 0.1, 201


def wall_energy(inside):
    theta = np.concatenate(([0.0], inside, [np.pi]))
    slope = np.diff(theta)
    value = (slope**2).sum() / dx + dx * (np.sin(theta)**2).sum()
    gradient = 2 * (slope[:-1] - slope[1:]) / dx + dx * np.sin(2 * inside)
    return value, gradient


wall = minimize(wall_energy, np.linspace(0, np.pi, points)[1:-1], jac=True,
                method="L-BFGS-B", options={"maxiter": 5000, "ftol": 1e-13, "gtol": 1e-7})
assert close(wall.fun, 4.0, 2e-3)
wall_barrier = 4 * np.sqrt(exchange * k_eff) * diameter * thickness
wall_diameter = 16 / np.pi * np.sqrt(exchange / k_eff)

# Electrical side effects at the critical current
resistance = resistance_area / area
voltage = critical * resistance
oxide_field = voltage / oxide_thickness
anisotropy_shift = voltage_anisotropy * oxide_field / (k_eff * thickness)
heating = critical * voltage * lead_length / (2 * lead_conductivity * area)
own_field = MU0 * critical / (2 * np.pi * radius)

print("INPUTS (rough typical values)")
print(f"diameter, thickness: {diameter*1e9:.1f}, {thickness*1e9:.1f} nm")
print(f"magnetization: {magnetization/1e6:.2f} MA/m")
print(f"interface anisotropy: {interface_anisotropy*1e3:.2f} mJ/m2")
print(f"damping, efficiency: {alpha:.3f}, {eta:.2f} (no unit)")
print(f"temperature: {temperature:.0f} K")
print(f"exchange stiffness: {exchange*1e12:.1f} pJ/m")
print(f"resistance-area product: {resistance_area*1e12:.1f} ohm um2")
print(f"oxide thickness: {oxide_thickness*1e9:.1f} nm")
print(f"rough breakdown field: {breakdown_field/1e8:.0f} MV/cm")
print(f"voltage-anisotropy coefficient: {voltage_anisotropy*1e15:.0f} fJ/(V m)")
print(f"lead length: {lead_length*1e9:.0f} nm; conductivity: {lead_conductivity:.0f} W/(m K)")
print("BARRIER AND THRESHOLD")
print(f"demagnetizing factors axial, in-plane: {n_axial:.4f}, {n_plane:.4f}")
print(f"shape, net anisotropy: {k_shape/1e6:.4f}, {k_eff/1e6:.4f} MJ/m3")
print(f"volume: {volume*1e27:.1f} nm3")
print(f"energy barrier: {barrier/QE:.4f} eV = {barrier/HARTREE:.5f} hartree")
print(f"barrier / kT: {stability:.2f}")
print(f"anisotropy field: {b_k:.4f} T; angular frequency: {omega/1e9:.2f} rad/ns")
print(f"critical current, formula: {critical*1e6:.3f} uA = {critical_au:.4e} a.u.")
print(f"critical current, Jacobian: {numeric*1e6:.3f} uA")
print(f"critical current density: {critical/area/1e10:.3f} MA/cm2")
print(f"threshold ratio, curvatures 2 and 6 E_b: {biaxial/critical:.4f}")
print("MOTION")
print(f"cone angle at I/I_c = {cone_ratio:.1f}: {np.degrees(cone):.2f} deg")
print(f"thermal rms angle, small-angle formula: {np.degrees(start_angle):.2f} deg")
print(f"time to equator at I/I_c = {drive:.1f}: {switch_time*1e9:.3f} ns")
print("TEMPERATURE")
print(f"simulated / integral passage time (test case): {simulated/predicted:.3f}")
print(f"integral / escape-formula time at I/I_c = {i_test:.1f}: {escape_check:.3f}")
print(f"macrospin mean retention time at zero current: {retention/const.year:.2e} years")
print(f"I/I_c for mean time 1 s: {ratio_second:.3f}")
print(f"I/I_c for mean time 1 us: {ratio_micro:.3f}")
print(f"I/I_c for mean time 10 ns from the pole: {ratio_ten_ns:.3f}")
print("OTHER NEGLECTED EFFECTS")
print(f"threshold from parallel start: {from_parallel*1e6:.2f} uA")
print(f"threshold from antiparallel start: {from_antiparallel*1e6:.2f} uA")
print(f"fourth-order share {fourth_order_share:.2f}: threshold ratio {quartic_ratio:.4f}")
print(f"stray field {stray_field*1e3:.0f} mT: threshold ratio {field_ratio:.4f}")
print(f"field-like ratio {field_like_ratio:.1f}: threshold ratio {field_like_change:.4f}")
print(f"first nonuniform mode, no nonlocal dipolar field: threshold ratio {mode_ratio:.3f}")
print(f"domain-wall barrier: {wall_barrier/QE:.3f} eV")
print(f"wall/coherent crossover diameter at this K_eff: {wall_diameter*1e9:.1f} nm")
print(f"junction resistance: {resistance/1e3:.3f} kohm; voltage: {voltage:.4f} V")
print(f"oxide field: {oxide_field/1e8:.3f} MV/cm")
print(f"oxide field / breakdown field: {oxide_field/breakdown_field:.3f}")
print(f"voltage-induced anisotropy change: {100*anisotropy_shift:.2f} percent")
print(f"steady heating estimate: {heating:.2f} K")
print(f"field of the current at the edge: {own_field*1e3:.3f} mT")
print("no test failed")
```

It prints:

```
INPUTS (rough typical values)
diameter, thickness: 30.0, 1.6 nm
magnetization: 1.00 MA/m
interface anisotropy: 1.15 mJ/m2
damping, efficiency: 0.010, 0.60 (no unit)
temperature: 300 K
exchange stiffness: 15.0 pJ/m
resistance-area product: 5.0 ohm um2
oxide thickness: 1.0 nm
rough breakdown field: 10 MV/cm
voltage-anisotropy coefficient: 50 fJ/(V m)
lead length: 50 nm; conductivity: 20 W/(m K)
BARRIER AND THRESHOLD
demagnetizing factors axial, in-plane: 0.8703, 0.0648
shape, net anisotropy: 0.5061, 0.2127 MJ/m3
volume: 1131.0 nm3
energy barrier: 1.5012 eV = 0.05517 hartree
barrier / kT: 58.07
anisotropy field: 0.4253 T; angular frequency: 74.89 rad/ns
critical current, formula: 24.360 uA = 3.6778e-03 a.u.
critical current, Jacobian: 24.360 uA
critical current density: 3.446 MA/cm2
threshold ratio, curvatures 2 and 6 E_b: 2.0000
MOTION
cone angle at I/I_c = 0.8: 36.87 deg
thermal rms angle, small-angle formula: 7.52 deg
time to equator at I/I_c = 2.0: 3.024 ns
TEMPERATURE
simulated / integral passage time (test case): 1.040
integral / escape-formula time at I/I_c = 0.3: 1.033
macrospin mean retention time at zero current: 1.66e+08 years
I/I_c for mean time 1 s: 0.396
I/I_c for mean time 1 us: 0.675
I/I_c for mean time 10 ns from the pole: 1.147
OTHER NEGLECTED EFFECTS
threshold from parallel start: 33.13 uA
threshold from antiparallel start: 15.59 uA
fourth-order share 0.10: threshold ratio 0.9000
stray field 10 mT: threshold ratio 1.0235
field-like ratio 0.3: threshold ratio 1.0030
first nonuniform mode, no nonlocal dipolar field: threshold ratio 2.063
domain-wall barrier: 2.140 eV
wall/coherent crossover diameter at this K_eff: 42.8 nm
junction resistance: 7.074 kohm; voltage: 0.1723 V
oxide field: 1.723 MV/cm
oxide field / breakdown field: 0.172
voltage-induced anisotropy change: 2.53 percent
steady heating estimate: 7.42 K
field of the current at the edge: 0.325 mT
no test failed
```
